# Hong-Ou-Mandel visibility of a 45:55 waveguide coupler

## Problem

Two optical waveguides run close together over a short length, so that light can pass from one to the other. Of the power entering either guide, a fraction $T=0.55$ stays in that guide and a fraction $R=0.45$ crosses to the other. The coupler is lossless, so $R+T=1$. These fractions play the parts of the transmissivity and reflectivity of a beam splitter.

One photon enters each input. Each photon is in a pure state, and apart from any delay the two have the same wavepacket (the same spectral amplitude, including its phase), polarization and transverse mode. One of them can be delayed by a time $\tau$. A detector at each output registers a coincidence when one photon leaves through each port.

(a) Find the coincidence probability $C_{\text{far}}$ when the delay is much longer than the photons.

(b) Find the coincidence probability $C_0$ at zero delay.

(c) Find the visibility of the dip, defined by
$$V=\frac{C_{\text{far}}-C_0}{C_{\text{far}}}.$$

(d) The photons have Gaussian spectra centred at 1550 nm, with a full width at half maximum of 1.0 nm in intensity. How wide is the dip in delay, and what does a leftover path difference of 10 µm in a guide of group index 4.2 do to the visibility?

## Hints

**Hint 1.** A coincidence can arise in two ways. List them, and write an amplitude for each.

**Hint 2.** Ask whether the two ways leave the photons in the same final state. If they do, add amplitudes and then square. If the final states are orthogonal, square first and then add.

**Hint 3.** The relative sign of the two amplitudes follows from energy conservation. Write the coupler as a $2\times2$ unitary matrix and use the orthogonality of its columns.

**Hint 4.** For part (d), the delay enters through a single number, the squared overlap $M$ of the two wavepackets. It is 1 for identical photons and 0 for fully distinguishable ones.

## Solution

### The coupler and its sign

Let $a$ and $b$ be the annihilation operators of the two input modes, and $c$ and $d$ those of the outputs. Output $c$ continues guide $a$, and $d$ continues guide $b$. With a convenient choice of phases,
$$c=\sqrt T\,a+i\sqrt R\,b,\qquad d=i\sqrt R\,a+\sqrt T\,b.$$
To follow a photon forward we need the input creation operators in terms of the output ones. The matrix above is unitary, so its inverse is its conjugate transpose:
$$a=\sqrt T\,c-i\sqrt R\,d,\qquad b=-i\sqrt R\,c+\sqrt T\,d.$$
Taking the adjoint changes the sign of each $i$:
$$a^\dagger=\sqrt T\,c^\dagger+i\sqrt R\,d^\dagger,\qquad b^\dagger=i\sqrt R\,c^\dagger+\sqrt T\,d^\dagger.$$

If both photons stay in their guides, the amplitude is $\sqrt T\cdot\sqrt T=T$. If both cross, it is $i\sqrt R\cdot i\sqrt R=-R$. The two have opposite signs.

This sign does not depend on the chosen phases. Take any lossless coupler with unitary matrix $U$, where $|U_{11}|^2=|U_{22}|^2=T$ and $|U_{12}|^2=|U_{21}|^2=R$. Orthogonality of the columns reads
$$U_{11}^*U_{12}+U_{21}^*U_{22}=0.$$
Multiply by $U_{11}U_{21}$ and move the second term to the right:
$$T\,U_{12}U_{21}=-R\,U_{11}U_{22}.$$
The product for "both cross" is therefore $-R/T$ times the product for "both stay", for $T\neq0$. Physically, the minus sign keeps the total power constant whatever the relative phase of two classical input waves.

### (a) Long delay

When the delay is much longer than the photons, their wavepackets do not overlap. Call the wavepackets 1 and 2, and label the operators accordingly. Photon 1 enters through $a$ and photon 2 through $b$, so the output state is
$$\left(\sqrt T\,c_1^\dagger+i\sqrt R\,d_1^\dagger\right)\left(i\sqrt R\,c_2^\dagger+\sqrt T\,d_2^\dagger\right)|0\rangle.$$
Multiplying out gives
$$\left[i\sqrt{RT}\,c_1^\dagger c_2^\dagger+T\,c_1^\dagger d_2^\dagger-R\,d_1^\dagger c_2^\dagger+i\sqrt{RT}\,d_1^\dagger d_2^\dagger\right]|0\rangle.$$
Apart from their coefficients, the four terms are orthogonal, normalized states. In particular, $c_1^\dagger d_2^\dagger|0\rangle$ has the early photon in port $c$, while $d_1^\dagger c_2^\dagger|0\rangle$ has it in port $d$. The arrival times could tell the two apart even if nobody records them, so the probabilities add:
$$C_{\text{far}}=T^2+R^2=0.3025+0.2025=0.505.$$
Each outcome with both photons in one port has probability $RT=0.2475$. The sum $0.505+2(0.2475)$ is 1, as it must be.

This is the result for two independent particles: each stays with probability $T$ or crosses with probability $R$.

### (b) Zero delay

Now both photons occupy the same wavepacket and the labels disappear:
$$a^\dagger b^\dagger|0\rangle=\left(\sqrt T\,c^\dagger+i\sqrt R\,d^\dagger\right)\left(i\sqrt R\,c^\dagger+\sqrt T\,d^\dagger\right)|0\rangle.$$
Creation operators of different modes commute, so the two coincidence terms combine:
$$a^\dagger b^\dagger|0\rangle=\left[i\sqrt{RT}\,c^{\dagger2}+(T-R)\,c^\dagger d^\dagger+i\sqrt{RT}\,d^{\dagger2}\right]|0\rangle.$$
The middle term gives
$$C_0=(T-R)^2=(0.10)^2=0.0100.$$

For the other terms, $c^{\dagger2}|0\rangle=\sqrt2\,|2,0\rangle$, where $|2,0\rangle$ is the normalized state with two photons in $c$. The factor $\sqrt2$ becomes 2 in the probability, so each bunched outcome has probability $2RT=0.4950$, twice its value at long delay. The total is again
$$(T-R)^2+4RT=(T+R)^2=1.$$

The coincidences lost at zero delay have therefore gone into bunched pairs. No photon is lost, and the photons exert no force on each other. The cause is interference between two ways of reaching the same final state.

### (c) Visibility

The depth of the dip is
$$C_{\text{far}}-C_0=(R^2+T^2)-(R^2+T^2-2RT)=2RT.$$
Dividing by the level at long delay,
$$\boxed{V=\frac{2RT}{R^2+T^2}}=\frac{0.4950}{0.5050}=0.980.$$
The visibility is 98.0 %.

To see why a 45:55 coupler does so well, let $\varepsilon=T-R$. Two identities hold:
$$R^2+T^2+2RT=1,\qquad R^2+T^2-2RT=\varepsilon^2.$$
Half their sum and half their difference give
$$R^2+T^2=\frac{1+\varepsilon^2}{2},\qquad 2RT=\frac{1-\varepsilon^2}{2},$$
and hence
$$V=\frac{1-\varepsilon^2}{1+\varepsilon^2}=1-\frac{2\varepsilon^2}{1+\varepsilon^2}\approx1-2\varepsilon^2.$$
The imbalance enters squared. With $\varepsilon=0.10$ the approximation gives 0.9800, in agreement with the full formula to three digits. Exchanging $R$ and $T$ changes the sign of $\varepsilon$ and leaves $V$ unchanged, so it does not matter which fraction is called reflectivity.

Two limits check the formula. At $R=T=1/2$ the two amplitudes cancel completely, and $V=1$. As $R\to0$ the guides decouple: both photons stay where they are, coincidences are certain at every delay, and $V\approx2R\to0$.

The formula also tells how well $R$ must be known. A change $\delta R$ changes $\varepsilon$ by $-2\,\delta R$, so near this working point $\delta V\approx-4\varepsilon\,\delta\varepsilon=8\varepsilon\,\delta R$. If $R=0.45$ is known to $\pm0.005$, $V$ is uncertain by about $\pm0.004$. Further digits would describe the stated inputs and not a measured coupler.

A different contrast is also in use, with the sum of the two levels in the denominator:
$$\frac{C_{\text{far}}-C_0}{C_{\text{far}}+C_0}=\frac{0.4950}{0.5150}=0.961.$$
It describes the same dip. A quoted visibility therefore needs its definition beside it.

### (d) Shape of the dip

Between the two extremes, split the wavepacket of the second photon into a part along that of the first, with weight $M$, and an orthogonal part, with weight $1-M$. The coupler does not alter the wavepackets, so the two parts lead to orthogonal final states and their probabilities add:
$$C=M(T-R)^2+(1-M)(T^2+R^2)=R^2+T^2-2RT\,M.$$

For the delayed photon, $M$ follows from the spectrum. Let the normalized spectral intensity be a Gaussian with mean $\omega_0$ and standard deviation $\sigma$ in angular frequency. A delay multiplies each frequency component by $e^{i\omega\tau}$, up to a sign convention that does not affect $M$. With $x=\omega-\omega_0$, the overlap is
$$e^{i\omega_0\tau}\int\frac{dx}{\sqrt{2\pi}\,\sigma}\,e^{-x^2/2\sigma^2+ix\tau}.$$
Completing the square in the exponent,
$$-\frac{x^2}{2\sigma^2}+ix\tau=-\frac{(x-i\sigma^2\tau)^2}{2\sigma^2}-\frac{\sigma^2\tau^2}{2}.$$
The remaining Gaussian integrates to 1, so the overlap is $e^{i\omega_0\tau}e^{-\sigma^2\tau^2/2}$. Its squared modulus is
$$M=e^{-\sigma^2\tau^2},\qquad C(\tau)=R^2+T^2-2RT\,e^{-\sigma^2\tau^2}.$$
The optical phase $\omega_0\tau$ has dropped out. The dip is a smooth function of delay without fringes at the optical period, and the path lengths need control on the scale of the wavepacket, not of the wavelength.

Half depth is reached when $e^{-\sigma^2\tau^2}=1/2$, that is at $\tau=\pm\sqrt{\ln2}/\sigma$. The full width is
$$\Delta\tau=\frac{2\sqrt{\ln2}}{\sigma}.$$

To find $\sigma$, convert the bandwidth to frequency. From $\nu=c_0/\lambda$, with $c_0$ the speed of light,
$$\Delta\nu\approx\frac{c_0\,\Delta\lambda}{\lambda^2}=124.8\ \text{GHz}.$$
The full width at half maximum of a Gaussian is $2\sqrt{2\ln2}$ standard deviations, so
$$\sigma=\frac{2\pi\,\Delta\nu}{2\sqrt{2\ln2}}=0.333\ \text{rad/ps},\qquad \Delta\tau=5.00\ \text{ps}.$$

A path difference of 10 µm at group index 4.2 corresponds to a delay
$$\tau=\frac{4.2\times10\ \text{µm}}{c_0}=0.140\ \text{ps}.$$
If the bottom of the dip is measured at this delay, the visibility becomes $V=2RTM/(R^2+T^2)$, which is the ideal value times $M$. Here $\sigma\tau=0.333\times0.140$ is about 0.047, so $M$ is about 0.998 and $V=0.978$. The loss of 0.002 is small because the delay is far shorter than the dip is wide.

## Variation 1: the same coupler at another wavelength

**Question.** Near 1550 nm the crossing fraction of the coupler rises by 0.005 per nm. Both photons are now tuned 10 nm below the design wavelength, with everything else held fixed. What is the visibility?

**Solution.** In the linear approximation,
$$R=0.45+0.005\times(-10)=0.40,\qquad T=0.60.$$
Then $C_{\text{far}}=0.16+0.36=0.52$ and $C_0=(0.20)^2=0.04$, so
$$V=\frac{0.48}{0.52}=0.923.$$
The imbalance has doubled from 0.10 to 0.20. Since the loss of visibility grows nearly as $2\varepsilon^2$, it has risen about fourfold, from 0.020 to 0.077.

The direction of tuning matters. Going 10 nm the other way would, in the same linear approximation, bring $R$ to 0.50 and the ideal visibility to 1.

The slope also acts within the bandwidth of each photon, because its red and blue parts see slightly different couplers. Integrating over the 1 nm spectra at the design wavelength gives a change in $V$ of only $-1.8\times10^{-5}$. For these photons, the centre wavelength matters far more than the spread around it.

## Variation 2: a source that sometimes emits two pairs

**Question.** The photons come from a pair source that sends one member of each pair, the signal, into guide $a$ and the other, the idler, into guide $b$. Each beam occupies a single wavepacket mode, and apart from any delay the wavepacket is the same for both. The number $n$ of pairs per pulse follows
$$p_n=\frac{\mu^n}{(1+\mu)^{n+1}},\qquad \mu=0.01,$$
where $\mu$ is the mean. The detectors have low efficiency, so the coincidence rate is proportional to $\langle n_cn_d\rangle$, the mean product of the output photon numbers. What is the visibility?

**Solution.** For this distribution $\langle n\rangle=\mu$ and $\langle n(n-1)\rangle=2\mu^2$, so $\langle n^2\rangle=\mu+2\mu^2$.

At long delay each photon chooses its port independently, and we count pairs of photons that separate.

- Two photons of the same beam separate with probability $2RT$. A beam contains $n(n-1)/2$ such pairs, so it contributes $RT\langle n(n-1)\rangle=2RT\mu^2$. The two beams together give $4RT\mu^2$.
- A signal and an idler photon separate with probability $R^2+T^2$. There are $n^2$ such pairs, which contribute $(R^2+T^2)(\mu+2\mu^2)$.

At zero delay, $\langle n_cn_d\rangle$ is the squared norm of $dc$ acting on the source state $|\psi\rangle$, a superposition of states $|n,n\rangle$. From the coupler relations,
$$dc=i\sqrt{RT}\,a^2+(T-R)\,ab+i\sqrt{RT}\,b^2.$$
Acting on $|n,n\rangle$, the three terms leave photon-number differences of $-2$, 0 and $+2$ between the guides. The results are orthogonal, so their squared norms add. The $a^2$ and $b^2$ terms again give $4RT\mu^2$ together, and the middle term gives $(T-R)^2(\mu+2\mu^2)$.

The same-beam contribution is equal at both delays. It cancels in the depth of the dip but stays in the denominator. The depth is $2RT(\mu+2\mu^2)$, and dividing numerator and denominator by $\mu$ gives
$$V=\frac{2RT(1+2\mu)}{(R^2+T^2)(1+2\mu)+4RT\mu}.$$
With the numbers inserted,
$$V=\frac{0.4950\times1.02}{0.5050\times1.02+0.0099}=\frac{0.5049}{0.5250}=0.962.$$

The visibility has fallen by 0.018 from its single-pair value. One percent of a pair per pulse costs nearly as much as the whole imbalance of the coupler, which took 0.020 from the ideal value of 1. As $\mu\to0$ the single-pair formula returns. With noiseless detectors, a weaker pump therefore gives a cleaner dip, at the price of fewer coincidences per pulse. Real detectors have dark counts, which this model leaves out. Accidental coincidences between dark counts do not fall with $\mu$, so below some pump level they fill the dip and the visibility drops again.

## The model beside a real device

The figures used here are rough typical values for a silicon photonic chip near 1550 nm: a group index of about 4.2, filtered photons about 1 nm wide, and a propagation loss of about 2 dB/cm. Over a coupler 20 µm long this loss amounts to 0.004 dB. If only one guide has this loss, spread evenly along its length, and the other has none, $V$ changes by less than $10^{-8}$. Loss outside the coupler that is the same at all delays and frequencies multiplies $C_0$ and $C_{\text{far}}$ by one common factor for single-photon inputs, and so leaves $V$ alone. Thermal light is negligible, with $3.7\times10^{-14}$ photons per mode at 300 K. Of the effects sized here at the design wavelength that come on top of the imbalance of the coupler, extra pairs are the largest. Real sources can also break the assumption of pure, identical photons. If the two photons are independent statistical mixtures of wavepackets, $M$ is replaced by its average, because $C$ is linear in $M$, and $V$ falls in proportion. That reduction depends on the source and has not been computed here. The value 0.980 is thus what the splitting ratio alone permits, and a measured dip may well be shallower. The numerical output lists each computed effect separately.

## Values computed for the example and the checks

```
Reflectivity R (crossing fraction): 0.45
Transmissivity T (staying fraction): 0.55
Imbalance T - R: 0.10
C_0, identical photons: 0.0100
C_far, distinguishable photons: 0.5050
Each bunched outcome, identical: 0.4950
Each bunched outcome, distinguishable: 0.2475
Visibility V: 0.980198
Visibility V in percent: 98.02 %
Other contrast (max-min)/(max+min): 0.9612
Estimate 1 - 2(T-R)^2: 0.9800
Wavelength: 1550 nm
Photon bandwidth FWHM: 1.0 nm
Photon bandwidth FWHM: 124.8 GHz
sigma: 0.3330 rad/ps
Dip full width at half depth: 5.00 ps
Neglected effects, one at a time:
Mean pairs per pulse: 0.01
V with extra pairs: 0.9617
Change of V, extra pairs: -1.85e-02
Path mismatch: 10 um
Group index: 4.2
Delay from mismatch: 0.140 ps
V with path mismatch: 0.9781
Change of V, path mismatch: -2.13e-03
Slope of R with wavelength: 0.005 per nm
Change of V, slope across bandwidth: -1.80e-05
Detuning from design wavelength: -10 nm
R at that detuning: 0.40
V at that detuning: 0.9231
Change of V, detuning: -5.71e-02
Propagation loss: 2.0 dB/cm
Coupler length: 20 um
Loss along coupler: 0.0040 dB
Change of V, loss in one guide: 6.47e-09
Temperature: 300 K
Thermal photons per mode: 3.7e-14
```
